# Relativistic Pb 6s lowering and the conduction edges of PbO2 and SnO2: a program that tests the result

```python
"""
Claim under test: relativity lowers the Pb 6s level much more than Sn 5s, and
in a model with neutral-atom levels and couplings falling as 1/d^2 this supplies
most of the lowering of the PbO2 conduction edge below that of SnO2.

Atoms: spherical LDA, spin-free Dirac (SR) or Schroedinger (NR), Hartree units.
  P = r * large radial function, q = c * r * small radial function,
  V = potential, E = energy without rest energy, inv_c2 = 1/c^2 (0 for NR).
Direct shift in a fixed potential (index 0 = NR):
  E - E0 = -(1/c^2) Int (E-V) q q0 dr / Int P P0 dr
Crystal: rutile tight binding, metal s and oxygen 2s, 2p, nearest M-O bonds.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, block_diag
from scipy.special import erf
from pyscf import gto, dft
from pyscf.dft import libxc

HA = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
INV_C2 = const.fine_structure**2
HB2M = HA * BOHR**2                                     # hbar^2/m, eV angstrom^2

# ---------- radial grid and even-tempered Gaussian basis ----------
x = np.linspace(np.log(1e-8), np.log(40.0), 1500)
r = np.exp(x)
dr = r * (x[1] - x[0])


def make_basis(l, count):
    alpha = 0.02 * 2.0**np.arange(count)[:, None]
    R = (r * np.sqrt(alpha))**l * np.exp(-alpha * r**2)
    R /= np.sqrt((R**2 * r**2 * dr).sum(axis=1))[:, None]
    D = (l / r - 2 * alpha * r) * R                    # radial derivative
    A = np.sqrt(l * (l + 1)) * R / r                   # angular gradient
    w = r**2 * dr
    S = (R * w) @ R.T
    T = 0.5 * ((D * w) @ D.T + (A * w) @ A.T)
    return R, D, A, S, T


BASIS = {l: make_basis(l, n) for l, n in enumerate((32, 26, 21, 18))}


def solve(l, V, inv_c2):
    """Energies and large/small expansion coefficients (columns)."""
    R, D, A, S, T = BASIS[l]
    w = V * r**2 * dr
    Vm = (R * w) @ R.T
    if inv_c2 == 0:
        e, a = eigh(Vm + T, S)
        return e, a, a
    W = (D * w) @ D.T + (A * w) @ A.T
    H = np.block([[Vm, T], [T, W * inv_c2 / 4 - T]])
    e, v = eigh(H, block_diag(S, T * inv_c2 / 2))
    n = len(S)                                         # skip negative-energy states
    return e[n:], v[:n, n:], v[n:, n:]


def radial_density(l, a, b, inv_c2):
    R, D, A = BASIS[l][:3]
    return (a @ R)**2 + inv_c2 / 4 * ((b @ D)**2 + (b @ A)**2)


def cumulative(f):
    return CubicSpline(x, f).antiderivative()(x)


def atom(Z, occ, inv_c2):
    """Self-consistent r*V(r) and energies; occ[l] lists shell occupations."""
    electrons = sum(map(sum, occ))
    ion = Z - electrons
    screen = 1 / (1 + 0.6 * r * Z**(1 / 3))**2
    rV = -(ion + 1 + (electrons - 1) * screen)
    xs, fs = [], []
    for cycle in range(120):
        rho, levels = np.zeros_like(r), []
        for l, shells in enumerate(occ):
            e, a, b = solve(l, rV / r, inv_c2)
            levels.append(e)
            for i, number in enumerate(shells):
                if number:
                    rho += number * radial_density(l, a[:, i], b[:, i], inv_c2)
        rho /= 4 * np.pi
        inside = cumulative(4 * np.pi * rho * r**3)
        outer = cumulative(4 * np.pi * rho * r**2)
        vxc = libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0]
        f = -Z + inside + r * (outer[-1] - outer) + r * vxc - rV
        if np.abs(f).max() < 1e-5:
            return rV, levels
        xs, fs = (xs + [rV])[-6:], (fs + [f])[-6:]
        new = rV + 0.3 * f
        if cycle > 3:                                  # Anderson acceleration
            dX, dF = np.diff(xs, axis=0).T, np.diff(fs, axis=0).T
            g = np.linalg.lstsq(dF, f, rcond=1e-10)[0]
            new = new - (dX + 0.3 * dF) @ g
        rV = new
    raise AssertionError("atomic self-consistency not reached")


def nodes(E, rV, Z, inv_c2):
    """Nodes of the outward-integrated s solution up to 15 bohr."""
    spline = CubicSpline(x, rV)

    def rhs(t, y):
        rad = np.exp(t)
        k = rad * E - float(spline(t))                 # r (E - V)
        return [y[0] + (2 * rad + k * inv_c2) * y[1], -y[1] - k * y[0]]
    ratio = -Z / 2
    if inv_c2:
        ratio = (np.sqrt(1 - Z**2 * inv_c2) - 1) / (Z * inv_c2)
    t = np.linspace(np.log(1e-6), np.log(15.0), 3000)
    y = solve_ivp(rhs, (t[0], t[-1]), [1e-6, 1e-6 * ratio], method="DOP853",
                  t_eval=t, rtol=1e-8, atol=1e-13)
    assert y.success
    return int(np.sum(y.y[0][1:] * y.y[0][:-1] < 0))


# ---------- solver tests ----------
hyd = solve(0, -82 / r, INV_C2)[0]
gamma = np.sqrt(1 - 82**2 * INV_C2)
for n in (1, 2):
    exact = (1 / np.sqrt(1 + 82**2 * INV_C2 / (n - 1 + gamma)**2) - 1) / INV_C2
    nr = -82**2 / (2 * n**2)
    # 1 percent: finite Gaussian basis at the point-nucleus singularity
    assert abs((hyd[n - 1] - nr) / (exact - nr) - 1) < 0.01

zn = atom(30, [[2] * 4, [6, 6], [10]], 0)[1]
mol = gto.M(atom="Zn 0 0 0", verbose=0, basis={"Zn": gto.expand_etbs(
    [(0, 22, 0.03, 2.3), (1, 14, 0.05, 2.4), (2, 9, 0.12, 2.4)])})
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mf.kernel()
assert mf.converged
# 1e-3 hartree: the two calculations use different finite bases and grids
assert abs(mf.mo_energy[14] - zn[0][3]) < 1e-3
assert abs(mf.mo_energy[9:14].mean() - zn[2][0]) < 1e-3

# ---------- Sn and Pb atoms ----------
CONFIG = {"Sn": (50, 5, [[2] * 5, [6] * 3 + [2], [10] * 2]),
          "Pb": (82, 6, [[2] * 6, [6] * 4 + [2], [10] * 3, [14]])}
level, ion_level, info = {}, {}, {}
for name, (Z, n, occ) in CONFIG.items():
    pots = {}
    for theory, ic2 in (("NR", 0.0), ("SR", INV_C2)):
        rV, e = atom(Z, occ, ic2)
        E = e[0][n - 1]
        # bracket of 1e-3 hartree allows for the finite Gaussian basis
        assert nodes(E - 1e-3, rV, Z, ic2) == n - 1
        assert nodes(E + 1e-3, rV, Z, ic2) == n
        pots[theory] = rV
        level[name, theory] = E * HA
        es, a, b = solve(0, rV / r, ic2)
        dens = radial_density(0, a[:, n - 1], b[:, n - 1], ic2)
        info[name, "radius", theory] = (dens * r**3 * dr).sum() * BOHR / 10
        ionocc = [list(s) for s in occ]
        ionocc[0][-1] = 0
        ionocc[1][-1] = 0
        ion_level[name, theory] = atom(Z, ionocc, ic2)[1][0][n - 1] * HA

    V = pots["NR"] / r
    e0, a0, _ = solve(0, V, 0.0)
    e1, a1, b1 = solve(0, V, INV_C2)
    R, D = BASIS[0][:2]
    i = n - 1
    P0, P1 = r * (a0[:, i] @ R), r * (a1[:, i] @ R)
    q0, q1 = r * (a0[:, i] @ D) / 2, r * (b1[:, i] @ D) / 2
    part = -INV_C2 * (e1[i] - V) * q0 * q1 * dr / (P0 * P1 * dr).sum()
    direct = e1[i] - e0[i]
    assert abs(part.sum() / direct - 1) < 1e-3 and direct < 0
    core = r < 0.1
    info[name, "direct"] = direct * HA
    info[name, "shift"] = level[name, "SR"] - level[name, "NR"]
    info[name, "indirect"] = info[name, "shift"] - direct * HA
    info[name, "core shift"] = part[core].sum() / part.sum()
    info[name, "core charge"] = (P0**2 * dr)[core].sum()
    assert info[name, "core shift"] > 0.5 and info[name, "core charge"] < 0.05
    if name == "Pb":
        rms = 5.5e-15 / (BOHR * 1e-10)                 # rough nuclear rms radius
        smear = Z * (1 - erf(np.sqrt(1.5) * r / rms)) / r
        Vs = pots["SR"] / r
        nuclear = (solve(0, Vs + smear, INV_C2)[0][i]
                   - solve(0, Vs, INV_C2)[0][i]) * HA * 1000

gap_atom = {t: level["Pb", t] - level["Sn", t] for t in ("NR", "SR")}
gap_ion = {t: ion_level["Pb", t] - ion_level["Sn", t] for t in ("NR", "SR")}
assert gap_atom["SR"] < 0 and gap_atom["SR"] - gap_atom["NR"] < -1
assert gap_ion["SR"] - gap_ion["NR"] < -1

oxygen = atom(8, [[2, 2], [4]], INV_C2)[1]
O2S, O2P = oxygen[0][1] * HA, oxygen[1][0] * HA

# ---------- rutile crystals, rough lattice parameters in angstrom ----------
CELL = {"Sn": (4.74, 3.19, 0.306), "Pb": (4.96, 3.38, 0.307)}
ETA_SS, ETA_SP = -1.32, 1.42                           # Harrison couplings


def find_bonds(a, c, u):
    metals = np.array([[0, 0, 0], [.5, .5, .5]])
    oxygens = np.array([[u, u, 0], [-u, -u, 0],
                        [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]])
    found = []
    for m, o in itertools.product(range(2), range(4)):
        for t in itertools.product(range(-2, 3), repeat=3):
            d = (oxygens[o] + t - metals[m]) * np.array([a, a, c])
            if np.linalg.norm(d) < 2.6:
                found.append((m, o, d))
    assert len(found) == 12
    return found


BONDS = {m: find_bonds(*CELL[m]) for m in CELL}
LENGTH = {m: np.mean([np.linalg.norm(b[2]) for b in BONDS[m]]) for m in CELL}


def bands(cell, Es, k=(0, 0, 0), scale=1.0, sp=ETA_SP):
    H = np.diag([Es] * 2 + [O2S, O2P, O2P, O2P] * 4).astype(complex)
    for m, o, d in BONDS[cell]:
        dist = np.linalg.norm(d)
        t = scale * HB2M / dist**2 * np.exp(1j * np.dot(k, d))
        j = 2 + 4 * o
        H[m, j] += ETA_SS * t
        H[m, j + 1:j + 4] += sp * t * d / dist
    return np.linalg.eigh(H, UPLO="U")


def edge(cell, Es, **kw):
    """Band 17: the 32 valence electrons of M2O4 fill 16 bands."""
    e, v = bands(cell, Es, **kw)
    return e[16], (abs(v[:2, 16])**2).sum()


E_c, weight, two_level = {}, {}, {}
for m in CELL:
    for t in ("NR", "SR"):
        Es = level[m, t]
        E_c[m, t], weight[m, t] = edge(m, Es)
        coupling = ETA_SS * HB2M / LENGTH[m]**2
        two_level[m, t] = (Es + O2S) / 2 + np.sqrt(
            ((Es - O2S) / 2)**2 + 18 * coupling**2)
        # 0.05 eV: the formula uses the mean of two slightly unequal bonds
        assert abs(bands(m, Es, sp=0.0)[0][-1] - two_level[m, t]) < 0.05
    passed = (weight[m, "NR"] + weight[m, "SR"]) / 2 * info[m, "shift"]
    assert abs(E_c[m, "SR"] - E_c[m, "NR"] - passed) < 0.05
    a, c, u = CELL[m]
    for f in itertools.product(np.linspace(0, 0.5, 5), repeat=3):
        k = 2 * np.pi * np.array(f) / np.array([a, a, c])
        assert edge(m, level[m, "SR"], k=k)[0] > E_c[m, "SR"] - 1e-8

drop = {t: E_c["Pb", t] - E_c["Sn", t] for t in ("NR", "SR")}
share = 1 - drop["NR"] / drop["SR"]
assert drop["SR"] < 0 and share > 0.5
swap = edge("Pb", level["Sn", "SR"])[0]
varied = {}
for s in (0.8, 1.2):
    d = {t: edge("Pb", level["Pb", t], scale=s)[0]
         - edge("Sn", level["Sn", t], scale=s)[0] for t in ("NR", "SR")}
    varied[s] = (d["SR"], d["SR"] - d["NR"])

carriers = 1e21                                       # rough PbO2 value, cm^-3
kF = (3 * np.pi**2 * carriers * 1e-24)**(1 / 3)         # 1/angstrom
mass, fill = {}, {}
for axis, unit in (("a", np.array([1, 0, 0])), ("c", np.array([0, 0, 1]))):
    rise = edge("Pb", level["Pb", "SR"], k=0.02 * unit)[0] - E_c["Pb", "SR"]
    mass[axis] = HB2M * 0.02**2 / (2 * rise)
    fill[axis] = edge("Pb", level["Pb", "SR"], k=kF * unit)[0] - E_c["Pb", "SR"]

# ---------- numbers for the text ----------
for m, s in (("Sn", "5s"), ("Pb", "6s")):
    print(f"{m} {s} level NR, SR: {level[m,'NR']:.3f}, {level[m,'SR']:.3f} eV")
    print(f"{m} {s} total shift: {info[m,'shift']:.3f} eV")
    print(f"{m} {s} direct, indirect shift: {info[m,'direct']:.3f}, "
          f"{info[m,'indirect']:.3f} eV")
    print(f"{m} {s} mean radius NR, SR: {info[m,'radius','NR']:.4f}, "
          f"{info[m,'radius','SR']:.4f} nm")
    print(f"{m} direct shift from r<0.1 bohr: {100*info[m,'core shift']:.1f} %")
    print(f"{m} {s} charge in r<0.1 bohr: {100*info[m,'core charge']:.2f} %")
print(f"0.1 bohr = {0.01*BOHR:.5f} nm")
print(f"Pb 6s minus Sn 5s NR, SR: {gap_atom['NR']:.3f}, {gap_atom['SR']:.3f} eV")
for m in CELL:
    print(f"{m}4+ empty s level NR, SR: {ion_level[m,'NR']:.3f}, "
          f"{ion_level[m,'SR']:.3f} eV")
print(f"Pb4+ minus Sn4+ NR, SR: {gap_ion['NR']:.3f}, {gap_ion['SR']:.3f} eV")
print(f"O 2s, O 2p levels SR: {O2S:.3f}, {O2P:.3f} eV")
for m in CELL:
    a, c, u = CELL[m]
    print(f"{m}O2 rough a, c: {a/10:.3f}, {c/10:.3f} nm; u = {u:.3f}")
    print(f"{m}O2 mean bond: {LENGTH[m]/10:.4f} nm")
    print(f"{m}O2 M s-O 2s coupling V: {ETA_SS*HB2M/LENGTH[m]**2:.3f} eV")
    print(f"{m}O2 edge NR, SR: {E_c[m,'NR']:.3f}, {E_c[m,'SR']:.3f} eV")
    print(f"{m}O2 two-level edge SR: {two_level[m,'SR']:.3f} eV")
    print(f"{m}O2 metal weight NR, SR: {weight[m,'NR']:.3f}, {weight[m,'SR']:.3f}")
print(f"PbO2 minus SnO2 edge NR, SR: {drop['NR']:.3f}, {drop['SR']:.3f} eV")
print(f"Relativistic part of edge difference: {drop['SR']-drop['NR']:.3f} eV")
print(f"Relativistic share of edge difference: {100*share:.1f} %")
print(f"Edge with Sn SR level in PbO2 geometry: {swap:.3f} eV")
print(f"Bond-length effect at fixed Sn level: {swap-E_c['Sn','SR']:.3f} eV")
for s, (total, relative) in varied.items():
    print(f"Couplings x {s}: difference {total:.3f}, relativity {relative:.3f} eV")
print(f"Finite Pb nucleus, 5.5 fm: 6s shift {nuclear:.1f} meV")
print(f"PbO2 model mass along a, c: {mass['a']:.3f}, {mass['c']:.3f} m_e")
print(f"Rough carrier density: {carriers:.0e} cm^-3; k_F = {10*kF:.2f} nm^-1")
print(f"Band rise at k_F along a, c: {fill['a']:.3f}, {fill['c']:.3f} eV")
print(f"Thermal energy at 300 K: {const.k*300/const.e:.4f} eV")
print("all good")
```

It prints:

```
Sn 5s level NR, SR: -10.051, -10.804 eV
Sn 5s total shift: -0.753 eV
Sn 5s direct, indirect shift: -1.451, 0.697 eV
Sn 5s mean radius NR, SR: 0.1314, 0.1261 nm
Sn direct shift from r<0.1 bohr: 93.1 %
Sn 5s charge in r<0.1 bohr: 0.10 %
Pb 6s level NR, SR: -9.720, -12.271 eV
Pb 6s total shift: -2.552 eV
Pb 6s direct, indirect shift: -4.991, 2.440 eV
Pb 6s mean radius NR, SR: 0.1381, 0.1221 nm
Pb direct shift from r<0.1 bohr: 97.8 %
Pb 6s charge in r<0.1 bohr: 0.05 %
0.1 bohr = 0.00529 nm
Pb 6s minus Sn 5s NR, SR: 0.331, -1.467 eV
Sn4+ empty s level NR, SR: -44.838, -46.663 eV
Pb4+ empty s level NR, SR: -42.847, -48.439 eV
Pb4+ minus Sn4+ NR, SR: 1.991, -1.777 eV
O 2s, O 2p levels SR: -23.757, -9.200 eV
SnO2 rough a, c: 0.474, 0.319 nm; u = 0.306
SnO2 mean bond: 0.2056 nm
SnO2 M s-O 2s coupling V: -2.380 eV
SnO2 edge NR, SR: -4.554, -5.121 eV
SnO2 two-level edge SR: -5.284 eV
SnO2 metal weight NR, SR: 0.760, 0.743
PbO2 rough a, c: 0.496, 0.338 nm; u = 0.307
PbO2 mean bond: 0.2161 nm
PbO2 M s-O 2s coupling V: -2.153 eV
PbO2 edge NR, SR: -5.099, -7.010 eV
PbO2 two-level edge SR: -7.224 eV
PbO2 metal weight NR, SR: 0.784, 0.702
PbO2 minus SnO2 edge NR, SR: -0.544, -1.890 eV
Relativistic part of edge difference: -1.345 eV
Relativistic share of edge difference: 71.2 %
Edge with Sn SR level in PbO2 geometry: -5.935 eV
Bond-length effect at fixed Sn level: -0.814 eV
Couplings x 0.8: difference -1.605, relativity -1.281 eV
Couplings x 1.2: difference -2.084, relativity -1.319 eV
Finite Pb nucleus, 5.5 fm: 6s shift 13.6 meV
PbO2 model mass along a, c: 0.176, 0.269 m_e
Rough carrier density: 1e+21 cm^-3; k_F = 3.09 nm^-1
Band rise at k_F along a, c: 1.207, 0.836 eV
Thermal energy at 300 K: 0.0259 eV
all good
```
